# Dipole derivatives of the two bond stretches in a siloxane bridge

## The problem

A siloxane bridge, Si–O–Si, is the link from which silica and silica-based interlayer dielectrics are built. Its vibrations couple to an infrared field through the change of its electric dipole. In a bond-dipole model that dipole is a sum of one vector per bond:

$$\boldsymbol\mu = p(r_1)\,\mathbf e_1 + p(r_2)\,\mathbf e_2 .$$

Here $r_1$ and $r_2$ are the bond lengths, and $\mathbf e_1$ and $\mathbf e_2$ are unit vectors from the oxygen atom to the two silicon atoms. The same function $p(r)$ serves both bonds. At equilibrium both lengths equal $r_0$ and the angle between the bonds is $\theta$. Write

$$p' = \left.\frac{dp}{dr}\right|_{r_0}\neq 0,\qquad \rho=\frac{p(r_0)}{r_0}.$$

Both are a dipole divided by a length, so both are charges, given here in units of the elementary charge $e$. With $\delta r_i = r_i-r_0$, the normalized symmetric and antisymmetric stretches are

$$S=\frac{\delta r_1+\delta r_2}{\sqrt2},\qquad A=\frac{\delta r_1-\delta r_2}{\sqrt2}.$$

All displacements are small, and terms beyond first order in them are dropped from the dipole.

**(a)** The bonds change length while their directions stay fixed in space. For $\theta=144^\circ$, show that the squared dipole derivative for $S$, divided by that for $A$, is $\cot^2 72^\circ\approx 0.106$.

**(b)** Write this ratio in terms of $\sqrt5$. How does the ratio behave as the bridge straightens, and at $\theta=90^\circ$?

**(c)** Find both derivatives for $p'=1.0\,e$.

**(d)** Now hold both silicon atoms still and move only the oxygen atom, first along the bisector of the bridge angle and then parallel to the Si–Si line. Find the dipole change in each case, and the new ratio of squared dipole changes per unit normalized stretch. Take $r_0=0.161$ nm, $p'=1.0\,e$ and $\rho=0.6\,e$. For which bond dipoles does the result of (a) return?

**(e)** What is the ratio of the infrared strengths of the two oxygen motions in (d)?

## Hints

1. For (a), express $\delta r_1$ and $\delta r_2$ through $S$ and $A$ before differentiating. Fixed directions mean that $\mathbf e_1$ and $\mathbf e_2$ are constants.
2. For (b), use $\cos144^\circ=-\cos36^\circ$. The angle $a=36^\circ$ satisfies $3a=180^\circ-2a$.
3. For (d), a unit vector changes when its bond turns. Differentiate $\mathbf e=\mathbf b/r$, where $\mathbf b$ is the vector from O to Si.
4. For (e), treat each oxygen motion as a driven harmonic oscillator and find the dipole that the field induces.

## Solution

### (a) Pure stretches

With the directions fixed, a change of length alters only the size of each bond dipole. To first order,

$$\delta\boldsymbol\mu=p'\left(\mathbf e_1\,\delta r_1+\mathbf e_2\,\delta r_2\right).$$

The static value $p(r_0)$ has dropped out, because it multiplies unit vectors that do not change.

Adding and subtracting the definitions of $S$ and $A$ gives $S+A=\sqrt2\,\delta r_1$ and $S-A=\sqrt2\,\delta r_2$, so

$$\delta r_1=\frac{S+A}{\sqrt2},\qquad \delta r_2=\frac{S-A}{\sqrt2}.$$

Insert these and collect the coefficients of $S$ and $A$:

$$\delta\boldsymbol\mu=\frac{p'}{\sqrt2}(\mathbf e_1+\mathbf e_2)\,S+\frac{p'}{\sqrt2}(\mathbf e_1-\mathbf e_2)\,A .$$

The two coefficients are the derivatives sought. Since $\mathbf e_1\cdot\mathbf e_1=\mathbf e_2\cdot\mathbf e_2=1$ and $\mathbf e_1\cdot\mathbf e_2=\cos\theta$, their squares are

$$\left|\frac{\partial\boldsymbol\mu}{\partial S}\right|^2=\frac{p'^2}{2}(2+2\cos\theta)=p'^2(1+\cos\theta)=2p'^2\cos^2\frac\theta2,$$

$$\left|\frac{\partial\boldsymbol\mu}{\partial A}\right|^2=\frac{p'^2}{2}(2-2\cos\theta)=p'^2(1-\cos\theta)=2p'^2\sin^2\frac\theta2 .$$

The last step in each line is a half-angle identity. On division $p'$ cancels:

$$\frac{|\partial\boldsymbol\mu/\partial S|^2}{|\partial\boldsymbol\mu/\partial A|^2}=\cot^2\frac\theta2=\cot^2 72^\circ\approx0.106 .$$

The geometry explains the small value. In the symmetric stretch both bond dipoles grow. Their components along the Si–Si line cancel, and the components along the bisector add. In a wide bridge the bonds lie nearly along the Si–Si line, so most of the change cancels. In the antisymmetric stretch one bond dipole grows while the other shrinks, and the large components add instead.

The two derivatives are perpendicular, since $(\mathbf e_1+\mathbf e_2)\cdot(\mathbf e_1-\mathbf e_2)=1-1=0$. Their squares add to $2p'^2$ at any angle, so the angle only divides a fixed total between the two stretches.

The equal normalization matters. If the symmetric stretch were measured by the common change $q=\delta r_1=\delta r_2$, then $S=\sqrt2\,q$. Its squared derivative would double, and so would the ratio if $A$ were left as it is.

### (b) Closed form and limits

Put $a=36^\circ$ and $x=\cos a$. From $3a=180^\circ-2a$ follows $\cos3a=-\cos2a$, or

$$4x^3-3x=-(2x^2-1).$$

Moving everything to the left and factoring gives

$$4x^3+2x^2-3x-1=(x+1)(4x^2-2x-1)=0 .$$

Since $x$ is positive, $x=(1+\sqrt5)/4$, and $\cos144^\circ=-x=-0.809$. Therefore

$$\cot^272^\circ=\frac{1-x}{1+x}=\frac{3-\sqrt5}{5+\sqrt5}=\frac{(3-\sqrt5)(5-\sqrt5)}{20}=\frac{20-8\sqrt5}{20}=1-\frac{2}{\sqrt5}.$$

For a straight bridge, $\theta=180^\circ$, the ratio is zero: the two changes cancel completely and the symmetric stretch has no first-order dipole. At $\theta=90^\circ$ the ratio is one. The two bond directions are then perpendicular, so their sum and difference have the same length.

### (c) Numbers

With $p'=1.0\,e$ and $\cos\theta=-0.8090$,

$$\left|\frac{\partial\boldsymbol\mu}{\partial S}\right|^2=(1-0.8090)\,e^2=0.191\,e^2,\qquad
\left|\frac{\partial\boldsymbol\mu}{\partial A}\right|^2=(1+0.8090)\,e^2=1.809\,e^2 .$$

The derivatives themselves have sizes $0.437\,e$ and $1.345\,e$. The antisymmetric square is larger by a factor of 9.47.

### (d) Oxygen moves and the bonds turn

Place the oxygen atom at the origin, with $\hat{\mathbf x}$ parallel to the Si–Si line and $\hat{\mathbf y}$ along the bisector, pointing towards that line. With $s=\sin(\theta/2)$ and $c=\cos(\theta/2)$,

$$\mathbf e_1=s\,\hat{\mathbf x}+c\,\hat{\mathbf y},\qquad \mathbf e_2=-s\,\hat{\mathbf x}+c\,\hat{\mathbf y}.$$

If oxygen moves by $\mathbf u$, each bond vector becomes $\mathbf b_i=r_0\mathbf e_i-\mathbf u$. Its length changes by the component of $-\mathbf u$ along the bond:

$$\delta r_i=-\mathbf e_i\cdot\mathbf u .$$

Differentiating $\mathbf b_i/r_i$ gives the change of direction:

$$\delta\mathbf e_i=\frac{\delta\mathbf b_i}{r_0}-\frac{\mathbf e_i\,\delta r_i}{r_0}
=-\frac{\mathbf u-\mathbf e_i(\mathbf e_i\cdot\mathbf u)}{r_0}.$$

This is the part of $-\mathbf u$ perpendicular to the bond, divided by the bond length. Each bond contributes $p'\,\delta r_i\,\mathbf e_i+p(r_0)\,\delta\mathbf e_i$, so

$$\delta\boldsymbol\mu=-\sum_{i=1}^{2}\Big\{p'\,\mathbf e_i(\mathbf e_i\cdot\mathbf u)+\rho\,\big[\mathbf u-\mathbf e_i(\mathbf e_i\cdot\mathbf u)\big]\Big\}.$$

The first term comes from stretching and the second from turning.

*Along the bisector*, $\mathbf u=u\,\hat{\mathbf y}$ and $\mathbf e_i\cdot\mathbf u=cu$ for both bonds. Then $\sum_i\mathbf e_i(\mathbf e_i\cdot\mathbf u)=cu(\mathbf e_1+\mathbf e_2)=2c^2u\,\hat{\mathbf y}$. Subtracting this from $2u\,\hat{\mathbf y}$ leaves $2s^2u\,\hat{\mathbf y}$ for the turning term. Hence

$$\delta\boldsymbol\mu=-2(p'c^2+\rho s^2)\,u\,\hat{\mathbf y},\qquad S=-\sqrt2\,c\,u,\qquad A=0 .$$

*Parallel to the Si–Si line*, $\mathbf u=u\,\hat{\mathbf x}$, with $\mathbf e_1\cdot\mathbf u=su$ and $\mathbf e_2\cdot\mathbf u=-su$. Now $\sum_i\mathbf e_i(\mathbf e_i\cdot\mathbf u)=su(\mathbf e_1-\mathbf e_2)=2s^2u\,\hat{\mathbf x}$, and the turning term has $2c^2u\,\hat{\mathbf x}$. Hence

$$\delta\boldsymbol\mu=-2(p's^2+\rho c^2)\,u\,\hat{\mathbf x},\qquad A=-\sqrt2\,s\,u,\qquad S=0 .$$

Each motion therefore contains just one of the two stretches, together with some turning. Dividing each dipole change by its stretch and squaring the quotient of the two gives the new ratio:

$$R_{\rm O}=\left[\frac{(p'c^2+\rho s^2)/c}{(p's^2+\rho c^2)/s}\right]^2
=\cot^2\frac\theta2\left[\frac{p'+\rho\tan^2(\theta/2)}{p'+\rho\cot^2(\theta/2)}\right]^2 .$$

For the second form, a factor $c^2$ was taken out of the upper bracket and $s^2$ out of the lower one.

The numbers, per unit oxygen displacement, are as follows.

- Along the bisector, stretching gives $0.191\,e$ and turning gives $1.085\,e$, in total $1.276\,e$. The normalized stretch is 0.437.
- Parallel to the Si–Si line, stretching gives $1.809\,e$ and turning gives $0.115\,e$, in total $1.924\,e$. The normalized stretch is 1.345.

The ratio is thus

$$R_{\rm O}=\left(\frac{1.276/0.437}{1.924/1.345}\right)^2\approx4.17 .$$

It has risen from 0.106 by a factor of about 40, and the order of the two motions is reversed. The bisector motion runs almost across the bonds. It stretches them little and turns them strongly, and the turning carries the static bond dipole with it. Dividing by the small stretch then makes the dipole change per stretch large.

Two special cases show what decides the ratio. If $\rho=0$, there is no static bond dipole to turn, and $R_{\rm O}=\cot^2(\theta/2)$ as in (a). The same ratio appears once more, when the square bracket in $R_{\rm O}$ equals $-1$ instead of $+1$. This requires $\rho=-2p'/[\tan^2(\theta/2)+\cot^2(\theta/2)]$, about $-0.21\,p'$ at $144^\circ$, a static bond dipole opposite in sign to $p'$. Turning still contributes there, and only the ratio of the squares agrees with (a). If $\rho=p'$, as for fixed point charges with $p(r)=Qr$, both motions give a dipole change of size $2Qu$. The oxygen then carries a constant charge $-2Q$, and the direction of its motion has no influence. The ratio per unit stretch becomes $s^2/c^2=\tan^2 72^\circ=9.47$, the inverse of the result in (a). The result of (a) itself holds for point charges too, provided that the bonds stretch without turning.

The bond length $r_0$ enters these results only through $\rho$. For the values given, $p(r_0)=\rho r_0=0.097\,e\,\text{nm}$.

### (e) Infrared strengths

Assume that the surroundings keep both mirror planes of the bridge: the plane that exchanges the two bonds, and the plane of the three atoms, which keeps the out-of-plane motion of oxygen separate. The restoring energy then contains no product of the two in-plane displacements, and the two oxygen motions are independent oscillators. For either one, with oxygen mass $m$, natural angular frequency $\omega_0$, and $\mathbf d=\partial\boldsymbol\mu/\partial u$, a field $\mathbf E$ of angular frequency $\omega$ gives

$$m\ddot u=-m\omega_0^2u+\mathbf d\cdot\mathbf E,\qquad
\delta\boldsymbol\mu=\mathbf d\,u=\frac{\mathbf d\,(\mathbf d\cdot\mathbf E)}{m(\omega_0^2-\omega^2)} .$$

For randomly oriented bridges, the average of the squared cosine between $\mathbf d$ and $\mathbf E$ is $1/3$. The mean induced dipole along the field is then $|\mathbf d|^2E/[3m(\omega_0^2-\omega^2)]$. Its strength factor is $|\mathbf d|^2/m$, and $m$ is the same for both motions. The ratio of strengths, bisector motion over parallel motion, is

$$\left(\frac{1.276}{1.924}\right)^2\approx0.44 .$$

This is neither 0.106 nor 4.17, because a strength counts the dipole change per mass-weighted displacement and not per bond stretch. At frequencies far below both resonances, each contribution to the dielectric response is also divided by its own $\omega_0^2$, which favours the softer motion. Field corrections from neighbouring bridges are left out.

### The model beside silica

The length and angle chosen are typical of silica glass, where the Si–O length is about 0.16 nm and the bridge angles are spread around the middle of the 140s of degrees. The charges $p'$ and $\rho$ are round illustrative values. They give oxygen an effective charge of 1.3 $e$ in size along the bisector and 1.9 $e$ parallel to the Si–Si line. This is the right order of magnitude, but a calculation on a molecular bridge gives a much more anisotropic charge. For the molecule H₃Si–O–SiH₃ at this length and angle, Hartree–Fock theory in the 6-31G* basis gives 0.90 $e$ and 2.66 $e$. These come from one small basis without electron correlation, and their convergence is not established. With them the ratio in (e) falls from 0.44 to $(0.90/2.66)^2\approx0.11$. Fitting the formulas of (d) to the two charges gives $p'\approx1.4\,e$ and $\rho\approx0.35\,e$, but these are effective values only. Stretching one bond of the molecule directly gives $p'\approx1.2\,e$ with a coupling $x\approx-0.2$ in the sense of Variation 1, and the out-of-plane oxygen charge is 0.84 $e$ where the fit predicts $2\rho\approx0.7\,e$. Silica does show a strong infrared band near 1100 cm⁻¹, usually assigned to antisymmetric stretching, and a weaker one near 800 cm⁻¹. Neither 0.106 nor 0.44 should be read as their strength ratio, and the bisector motion of (d) is not a model of the weaker band: in the molecular calculation, with all other atoms held still, oxygen vibrates near 1100 cm⁻¹ parallel to the Si–Si line but only near 430 cm⁻¹ along the bisector. In the glass the bonds turn as they stretch, silicon moves as well, and neighbouring bridges vibrate together. Turning alone moves the ratio per unit stretch from 0.106 to about 4.2 for the present parameters, with silicon held still. The size of this shift depends strongly on $\rho/p'$: with the molecular charges above the ratio is only about 1. The motion of silicon and the coupling of bridges are not sized here.

## Variation 1: coupled bonds

*Stretching one bond also changes the dipole of the other, by a fraction $x$ of $p'$. The directions are fixed. What becomes of the ratio in (a)?*

The dipole change is now

$$\delta\boldsymbol\mu=p'\big[(\delta r_1+x\,\delta r_2)\,\mathbf e_1+(\delta r_2+x\,\delta r_1)\,\mathbf e_2\big].$$

In the symmetric stretch $\delta r_1=\delta r_2=S/\sqrt2$, and both brackets equal $(1+x)S/\sqrt2$. In the antisymmetric stretch $\delta r_1=-\delta r_2=A/\sqrt2$, and the brackets equal $\pm(1-x)A/\sqrt2$. The derivatives of (a) are therefore multiplied by $1+x$ and $1-x$, and

$$\frac{|\partial\boldsymbol\mu/\partial S|^2}{|\partial\boldsymbol\mu/\partial A|^2}=\left(\frac{1+x}{1-x}\right)^2\cot^2\frac\theta2 .$$

For a chosen coupling $x=0.1$ the factor is 1.49 and the ratio is 0.158. A coupling of one tenth thus raises the ratio by about half, because it strengthens one derivative while weakening the other. A negative $x$ lowers the ratio. The value $0.1$, sign included, is only an example, and in a real bridge the coupling can be negative.

## Variation 2: a spread of bridge angles

*In a glass the angle varies from bridge to bridge. Let it have a Gaussian distribution with mean $\theta_0=144^\circ$ and standard deviation $\sigma=10^\circ$. The bond directions are fixed during each stretch, and $p'$ is the same for all bridges. Find the ratio of the averaged squares.*

By (a), the averages are $p'^2(1\pm\langle\cos\theta\rangle)$. Write $\theta=\theta_0+\delta$. The mean of $\sin\delta$ vanishes by symmetry, so $\langle\cos\theta\rangle=g\cos\theta_0$ with $g=\langle\cos\delta\rangle$.

To find $g$, let $f(k)=\langle\cos k\delta\rangle$. Then $f'(k)=-\langle\delta\sin k\delta\rangle$. For a Gaussian weight $w(\delta)$, $\delta\,w=-\sigma^2\,dw/d\delta$, and integration by parts gives $f'(k)=-k\sigma^2f(k)$. Since $f(0)=1$, the solution is $f(k)=e^{-k^2\sigma^2/2}$, and $g=f(1)=e^{-\sigma^2/2}$ with $\sigma$ in radians. For $10^\circ$ this is 0.985, and

$$\frac{1+g\cos\theta_0}{1-g\cos\theta_0}=\frac{1-0.797}{1+0.797}\approx0.113 .$$

The Gaussian has a small tail above $180^\circ$. It does no harm, because an angle of $180^\circ+\epsilon$ describes the same bridge as $180^\circ-\epsilon$ and has the same cosine.

The average lies close to 0.106, although single bridges differ widely: the ratio is 0.180 at $134^\circ$ and 0.053 at $154^\circ$. Narrower and wider bridges largely offset each other. A shift of the mean angle by $10^\circ$ would therefore change the ratio far more than a spread of $10^\circ$ about a fixed mean.
